# Finite-displacement errors and false stability in a quartic double well: verification in Python

```python
"""
Result under test: for V(u) = -(a/2) u^2 + (b/4) u^4, central force differences
with displacement h give the curvature -a + b h^2. The unstable mode therefore
looks stable when h exceeds the well minimum u0 = sqrt(a/b).
u : displacement of each oxygen in the frozen mode (nm)
V : clamped-cell energy per oxygen (eV); a in eV/nm^2, b in eV/nm^4
Also tested: energy differences, displacement of one atom in a lattice,
extrapolation, force noise, a sextic term, strain relaxation, zero-point energy.
Inputs are rough typical values for the cubic-to-tetragonal mode of HfO2.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar

well_min = 0.03          # nm
well_depth = 0.04        # eV per oxygen
mass_u = 15.999          # atomic mass units
mass = mass_u * const.atomic_mass
a = 4 * well_depth / well_min**2
b = 4 * well_depth / well_min**4
STEP = 1e-20             # complex step: derivative without subtraction error


def quartic(u):
    return -a * u**2 / 2 + b * u**4 / 4


def force(energy, u):
    return -np.imag(energy(u + 1j * STEP)) / STEP


def force_curvature(energy, h):
    return -(force(energy, h) - force(energy, -h)) / (2 * h)


def energy_curvature(energy, h):
    return (energy(h) - 2 * energy(0.0) + energy(-h)) / h**2


def find_minimum(energy):
    return minimize_scalar(energy, bounds=(0.3 * well_min, 2 * well_min),
                           method="bounded", options={"xatol": 1e-11}).x


def find_threshold(curvature):
    return brentq(curvature, 0.5 * well_min, 5 * well_min, xtol=1e-14)


def wavenumber(curvature):
    """Signed wavenumber in 1/cm; negative stands for imaginary."""
    omega = np.sqrt(abs(curvature) * const.e / 1e-18 / mass)
    return np.sign(curvature) * omega / (2 * np.pi * const.c * 100)


# Well parameters and mode-displacement thresholds.
found_min = find_minimum(quartic)
assert abs(found_min / well_min - 1) < 1e-5
assert abs(-quartic(found_min) / well_depth - 1) < 1e-9
true_curvature = energy_curvature(quartic, 1e-5)
assert abs(true_curvature / (-a) - 1) < 1e-5
force_threshold = find_threshold(lambda h: force_curvature(quartic, h))
energy_threshold = find_threshold(lambda h: energy_curvature(quartic, h))
assert abs(force_threshold / found_min - 1) < 1e-5
assert abs(energy_threshold / (np.sqrt(2) * well_min) - 1) < 1e-9

print(f"Well minimum u0 (input): {well_min:.3f} nm")
print(f"Well depth D per oxygen (input): {well_depth:.3f} eV")
print(f"Oxygen mass (input): {mass_u:.3f} u")
print(f"a: {a:.2f} eV/nm^2")
print(f"b: {b:.4e} eV/nm^4")
print(f"True wavenumber: {abs(wavenumber(-a)):.1f}i 1/cm")
print("h (nm) | curvature (eV/nm^2) | error (% of a) | wavenumber (1/cm)")
for h in (0.001, 0.003, 0.010, 0.020, 0.029, 0.031, 0.040):
    k = force_curvature(quartic, h)
    assert abs((k + a) / a - (h / well_min)**2) < 1e-10
    nu = wavenumber(k)
    if h < well_min:
        expected = np.sqrt(1 - (h / well_min)**2)
        assert abs(nu / wavenumber(-a) - expected) < 1e-10
    mark = "i" if k < 0 else " "
    print(f"{h:.3f} | {k:9.3f} | {100*(k+a)/a:7.3f} | {abs(nu):.2f}{mark}")
one_percent = brentq(lambda h: (force_curvature(quartic, h) + a) / a - 0.01,
                     1e-4, well_min)
assert abs(one_percent / (0.1 * well_min) - 1) < 1e-8
freq_error = wavenumber(force_curvature(quartic, one_percent)) / wavenumber(-a) - 1
assert abs(freq_error / (-one_percent**2 / (2 * well_min**2)) - 1) < 0.01
print(f"h for 1% curvature error: {one_percent:.4f} nm")
print(f"Frequency magnitude error at that h: {100*freq_error:.3f} %")
print(f"Threshold, force differences: {force_threshold:.4f} nm")
print(f"Same threshold: {force_threshold*10:.3f} angstrom")
print(f"Threshold, energy differences: {energy_threshold:.4f} nm")

# Periodic 4 x 4 lattice; its most unstable mode has alternating signs.
SIDE = 4
atoms = SIDE**2
pattern = np.fromfunction(lambda i, j: (-1.0)**(i + j), (SIDE, SIDE)).ravel()


def lattice_energy(u, bond_fraction):
    grid = u.reshape(SIDE, SIDE)
    onsite_quartic = (1 - bond_fraction) * b
    bond_quartic = bond_fraction * b / 32
    total = np.sum(a * grid**2 / 2 + onsite_quartic * grid**4 / 4)
    for axis in (0, 1):
        d = grid - np.roll(grid, 1, axis=axis)
        total = total + np.sum(-a * d**2 / 8 + bond_quartic * d**4 / 4)
    return total


def lattice_forces(u, bond_fraction):
    result = np.empty(atoms)
    for i in range(atoms):
        shifted = u.astype(complex)
        shifted[i] += 1j * STEP
        result[i] = -np.imag(lattice_energy(shifted, bond_fraction)) / STEP
    return result


def single_atom_matrix(h, bond_fraction):
    columns = []
    for j in range(atoms):
        u = np.zeros(atoms)
        u[j] = h
        columns.append(-(lattice_forces(u, bond_fraction)
                         - lattice_forces(-u, bond_fraction)) / (2 * h))
    return np.array(columns).T


unit_mode = pattern / np.sqrt(atoms)


def single_atom_curvature(h, bond_fraction):
    return unit_mode @ single_atom_matrix(h, bond_fraction) @ unit_mode


def normalized_mode_curvature(amplitude, bond_fraction):
    u = amplitude * unit_mode
    difference = (lattice_forces(u, bond_fraction)
                  - lattice_forces(-u, bond_fraction))
    return -(unit_mode @ difference) / (2 * amplitude)


for fraction in (0.0, 0.5, 1.0):
    energy_per_atom = lattice_energy(0.02 * pattern, fraction) / atoms
    assert abs(energy_per_atom - quartic(0.02)) < 1e-12
    matrix = single_atom_matrix(0.02, fraction)
    projected = unit_mode @ matrix @ unit_mode
    assert np.allclose(matrix @ unit_mode, projected * unit_mode, atol=1e-9)
    threshold = find_threshold(lambda h: single_atom_curvature(h, fraction))
    assert abs(threshold * np.sqrt(1 - 0.75 * fraction) / well_min - 1) < 1e-9
    print(f"One-atom threshold, bond fraction {fraction:.1f}: {threshold:.4f} nm")
    norm_threshold = find_threshold(
        lambda x: normalized_mode_curvature(x, fraction))
    assert abs(norm_threshold / (np.sqrt(atoms) * well_min) - 1) < 1e-9
print(f"Oxygens in test lattice: {atoms:d}")
print(f"Threshold of normalized amplitude H: {norm_threshold:.4f} nm")

# Extrapolation from two displacements that both give the wrong sign.
h1 = 0.04
k1 = force_curvature(quartic, h1)
k2 = force_curvature(quartic, 2 * h1)
extrapolated = (4 * k1 - k2) / 3
assert k1 > 0 and k2 > 0 and abs(extrapolated / (-a) - 1) < 1e-10
print(f"Curvature at h={h1:.2f} nm: {k1:.2f} eV/nm^2")
print(f"Curvature at h={2*h1:.2f} nm: {k2:.2f} eV/nm^2")
print(f"Extrapolated curvature: {extrapolated:.2f} eV/nm^2")

# Largest error when each force may be wrong by up to force_noise.
force_noise = 0.01       # eV/nm


def worst_error(h):
    plus, minus = force(quartic, h), force(quartic, -h)
    return max(abs(-(plus + s * force_noise - minus - t * force_noise)
                   / (2 * h) + a)
               for s, t in itertools.product((-1, 1), repeat=2))


best = minimize_scalar(worst_error, bounds=(1e-4, 0.02), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x / (force_noise / (2 * b))**(1 / 3) - 1) < 1e-4
print(f"Force error bound (input): {force_noise:.3f} eV/nm")
print(f"Best h with this force error: {best.x:.5f} nm")
print(f"Worst curvature error there: {100*best.fun/a:.2f} % of a")

# Sextic correction: its force at u0 is a set fraction of the quartic force.
sextic_ratio = 0.10
c = sextic_ratio * b / well_min**2


def sextic(u):
    return quartic(u) + c * u**6 / 6


sextic_min = find_minimum(sextic)
sextic_threshold = find_threshold(lambda h: force_curvature(sextic, h))
assert abs(sextic_threshold / sextic_min - 1) < 1e-5
h2 = 0.01
remainder = (4 * force_curvature(sextic, h2)
             - force_curvature(sextic, 2 * h2)) / 3 + a
assert abs(remainder / (-4 * c * h2**4) - 1) < 1e-8
print(f"Sextic/quartic force ratio at u0 (input): {sextic_ratio:.2f}")
print(f"Minimum and threshold with sextic term: {sextic_threshold:.4f} nm")
print(f"Extrapolation error, h={h2:.2f} nm: {100*remainder/a:.3f} % of a")

# Strain relaxation with one effective strain and rough elastic inputs.
lattice_constant = 0.51  # nm, eight oxygens per cubic cell
modulus_gpa = 500.0
relaxed_strain = 0.02
stiffness = modulus_gpa * 1e9 * (lattice_constant * 1e-9)**3 / 8 / const.e
relaxed_square = (a + np.sqrt(a**2 + 8 * b * stiffness * relaxed_strain**2)) / (2 * b)
coupling = stiffness * relaxed_strain / relaxed_square


def strained_energy(x):
    u, strain = x[0] * well_min, x[1] * 0.01
    return (quartic(u) - coupling * strain * u**2
            + stiffness * strain**2 / 2) / well_depth


relaxed = minimize(strained_energy, [1.0, 0.0], method="Nelder-Mead",
                   options={"xatol": 1e-9, "fatol": 1e-13, "maxiter": 2000})
relaxed_min = relaxed.x[0] * well_min
assert abs(relaxed_min / np.sqrt(relaxed_square) - 1) < 1e-5
assert abs(relaxed.x[1] * 0.01 / relaxed_strain - 1) < 1e-4
assert relaxed_min > force_threshold
assert force_curvature(quartic, relaxed_min) > 0
print(f"Lattice constant (rough input): {lattice_constant:.2f} nm")
print(f"Elastic modulus (rough input): {modulus_gpa:.0f} GPa")
print(f"Relaxed strain (rough input): {relaxed_strain:.3f}")
print(f"Elastic stiffness per oxygen: {stiffness:.2f} eV")
print(f"Strain-relaxed minimum: {relaxed_min:.4f} nm")
print(f"Its excess over the threshold: {100*(relaxed_min/force_threshold-1):.1f} %")

# Zero-point level of one independent oxygen, measured from the well bottom.
grid = np.linspace(-0.07, 0.07, 1401)
spacing = grid[1] - grid[0]
kinetic = const.hbar**2 / (2 * mass) / const.e * 1e18 / spacing**2
levels = eigh_tridiagonal(2 * kinetic + quartic(grid),
                          -kinetic * np.ones(len(grid) - 1),
                          eigvals_only=True, select="i", select_range=(0, 1))
zero_point = levels[0] + well_depth
harmonic = 0.5 * const.hbar * np.sqrt(2 * a * const.e / 1e-18 / mass) / const.e
# The harmonic estimate omits anharmonicity, expected to be several per cent.
assert abs(zero_point / harmonic - 1) < 0.15
temperature = 300.0
thermal = const.k * temperature / const.e
print(f"Zero-point energy, one oxygen: {zero_point:.4f} eV")
print(f"Harmonic estimate of it: {harmonic:.4f} eV")
print(f"Zero-point energy / D: {zero_point/well_depth:.2f}")
print(f"kT at {temperature:.0f} K: {thermal:.4f} eV")
print(f"kT / D: {thermal/well_depth:.2f}")

print("PASS")
```

Printed output:

```
Well minimum u0 (input): 0.030 nm
Well depth D per oxygen (input): 0.040 eV
Oxygen mass (input): 15.999 u
a: 177.78 eV/nm^2
b: 1.9753e+05 eV/nm^4
True wavenumber: 173.8i 1/cm
h (nm) | curvature (eV/nm^2) | error (% of a) | wavenumber (1/cm)
0.001 |  -177.580 |   0.111 | 173.73i
0.003 |  -176.000 |   1.000 | 172.96i
0.010 |  -158.025 |  11.111 | 163.89i
0.020 |   -98.765 |  44.444 | 129.56i
0.029 |   -11.654 |  93.444 | 44.51i
0.031 |    12.049 | 106.778 | 45.25 
0.040 |   138.272 | 177.778 | 153.30 
h for 1% curvature error: 0.0030 nm
Frequency magnitude error at that h: -0.501 %
Threshold, force differences: 0.0300 nm
Same threshold: 0.300 angstrom
Threshold, energy differences: 0.0424 nm
One-atom threshold, bond fraction 0.0: 0.0300 nm
One-atom threshold, bond fraction 0.5: 0.0379 nm
One-atom threshold, bond fraction 1.0: 0.0600 nm
Oxygens in test lattice: 16
Threshold of normalized amplitude H: 0.1200 nm
Curvature at h=0.04 nm: 138.27 eV/nm^2
Curvature at h=0.08 nm: 1086.42 eV/nm^2
Extrapolated curvature: -177.78 eV/nm^2
Force error bound (input): 0.010 eV/nm
Best h with this force error: 0.00294 nm
Worst curvature error there: 2.87 % of a
Sextic/quartic force ratio at u0 (input): 0.10
Minimum and threshold with sextic term: 0.0287 nm
Extrapolation error, h=0.01 nm: -0.494 % of a
Lattice constant (rough input): 0.51 nm
Elastic modulus (rough input): 500 GPa
Relaxed strain (rough input): 0.020
Elastic stiffness per oxygen: 51.75 eV
Strain-relaxed minimum: 0.0330 nm
Its excess over the threshold: 10.1 %
Zero-point energy, one oxygen: 0.0143 eV
Harmonic estimate of it: 0.0152 eV
Zero-point energy / D: 0.36
kT at 300 K: 0.0259 eV
kT / D: 0.65
PASS
```
